# Light Electrons and Flat Valence Bands in Beta-Gallium Oxide

**Definitions and conventions**

The primitive cell of beta-Ga2O3 contains \(N_{\rm Ga}=4\) gallium and \(N_{\rm O}=6\) oxygen atoms. There are two kinds of gallium: Ga1 has four oxygen neighbours and Ga2 has six. There are three kinds of oxygen: O1 and O3 have three gallium neighbours, O2 has four. The axis \(x\) lies along \(a\), \(y\) along \(b\), and \(z\) along \(c^*\), which is perpendicular to both.

The model keeps one 4s orbital on each gallium and three 2p orbitals on each oxygen, treated as orthogonal. Electrons hop only between neighbouring Ga and O. The O 2p level is the zero of energy and the Ga 4s level is \(\Delta>0\). A bond has vector \(\mathbf d\) from Ga to O, length \(d\) and unit vector \(\mathbf u=\mathbf d/d\). The hopping strength follows Harrison's scaling,

\[
V(d)=1.42\,\frac{\hbar^2}{m_e d^2},
\]

which gives 2.85 eV at \(d=0.195\) nm.

An s orbital is spherical, so it meets a p orbital only through the direction of the bond. A p orbital along axis \(l\) has the component \(u_l\) along the bond; the part perpendicular to the bond has zero overlap with the s orbital by symmetry. The hopping is therefore \(V u_l\). Its overall sign depends on the phase chosen for the orbitals and drops out of the energies below.

"Nearly isotropic" will mean that the principal masses differ by tens of per cent. Monoclinic symmetry makes \(b\) a principal axis but does not make any two masses equal, so near-isotropy has to come from the arrangement of the bonds.

**The bands of the model**

With Bloch phases taken at the atomic positions, the hopping between gallium \(g\) and orbital \(l\) of oxygen \(O\) is

\[
T_{g,Ol}(\mathbf k)=\sum_{\text{bonds }g\to O}V(d)\,u_l\,e^{i\mathbf k\cdot\mathbf d}.
\]

The matrix \(T\) has 4 rows and 18 columns. Let \(s\) be the column of Ga amplitudes and \(p\) the column of O amplitudes. The Schrödinger equation is the pair

\[
\Delta\,s+T p=E s,\qquad T^\dagger s=E p .
\]

Consider first states without gallium, \(s=0\). The second equation gives \(E=0\) for \(p\neq0\), and the first requires \(Tp=0\). These are four linear conditions on 18 unknowns, so at every \(\mathbf k\) there are at least

\[
3N_{\rm O}-N_{\rm Ga}=18-4=14
\]

independent solutions. Their energy is zero whatever \(\mathbf k\) is: they form 14 flat bands. In such a state the p orbitals around each gallium are combined so that their contributions at its s orbital cancel. The combination changes with \(\mathbf k\), but the energy does not.

For \(E\neq0\), the second equation gives \(p=T^\dagger s/E\). Putting this into the first and multiplying by \(E\),

\[
TT^\dagger s=E(E-\Delta)\,s .
\]

Let \(\lambda(\mathbf k)\ge0\) be an eigenvalue of the 4 by 4 matrix \(M=TT^\dagger\). Solving \(E^2-\Delta E-\lambda=0\) gives

\[
E_\pm=\frac{\Delta}{2}\pm\sqrt{\frac{\Delta^2}{4}+\lambda}.
\]

The four upper roots are the conduction bands, antibonding between Ga s and O p. The four lower roots are bonding bands. Since \(E_-\le0\), the bonding bands lie below the flat ones or touch them, and the flat bands form the valence top. The count is complete: \(4+4+14=22\) orbitals.

In this model, this is the origin of the contrast between the steep conduction band and the flat valence top. A conduction state must contain Ga s, because a state without it has \(E=0\). As \(\lambda\) changes with \(\mathbf k\), its energy must follow. The upper valence states avoid the s orbitals altogether. Making \(V\) larger steepens the conduction band and pushes the bonding bands down, but leaves the top of the valence band where it was.

**From the band to the mass**

I take the conduction edge to be at \(\Gamma\), \(\mathbf k=0\), as in the real material. The energy there equals the gap \(E_g\), because the valence top is at zero. Write \(\lambda_0\) for the smallest \(\lambda\) at \(\Gamma\). The relation \(E_g(E_g-\Delta)=\lambda_0\) fixes the s level,

\[
\Delta=E_g-\frac{\lambda_0}{E_g}.
\]

The matrix obeys \(T(-\mathbf k)=T(\mathbf k)^*\), so \(\lambda(-\mathbf k)=\lambda(\mathbf k)\). The lowest eigenvalue at \(\Gamma\) is well separated from the others (2.4 against 31.7 eV²), hence it is smooth, and an even smooth function has zero gradient at the origin. Let subscripts \(i,j\) on \(E\) and \(\lambda\) denote derivatives with respect to \(k_i,k_j\). Differentiating \(E^2-\Delta E=\lambda\) once and then again,

\[
(2E-\Delta)E_i=\lambda_i,\qquad
2E_iE_j+(2E-\Delta)E_{ij}=\lambda_{ij}.
\]

At \(\Gamma\) the first derivatives vanish. The inverse mass is defined by \(E_{ij}=\hbar^2(m^{-1})_{ij}\), so

\[
\hbar^2(m^{-1})_{ij}=\frac{\lambda_{ij}}{2E_g-\Delta}
=\frac{\lambda_{ij}}{E_g+\lambda_0/E_g}.
\]

The numerator contains the geometry and the square of the hopping; the denominator is the distance between the antibonding state and its bonding partner. A larger gap at fixed hopping makes the electron heavier in this regime, where \(\lambda_0<E_g^2\).

**Which bonds set the mass**

To find \(\lambda_{ij}\), expand the hopping matrix about \(\Gamma\):

\[
T=T^{(0)}+\sum_i k_iT^{(i)}+\tfrac12\sum_{ij}k_ik_jT^{(ij)}+\dots
\]

Expanding the exponential shows that each bond in \(T^{(i)}\) carries the factor \(i d_i\), where the first \(i\) is the imaginary unit, and each bond in \(T^{(ij)}\) carries \(-d_id_j\). The derivatives of \(M=TT^\dagger\) at \(\Gamma\) follow from the product rule:

\[
M^{(i)}=T^{(i)}T^{(0)\dagger}+T^{(0)}T^{(i)\dagger},
\]
\[
M^{(ij)}=T^{(i)}T^{(j)\dagger}+T^{(j)}T^{(i)\dagger}
+T^{(ij)}T^{(0)\dagger}+T^{(0)}T^{(ij)\dagger}.
\]

Let \(s_n\) be the eigenvectors of \(M\) at \(\Gamma\), with eigenvalues \(\lambda_n\), and \(s_0\) the lowest. Second-order perturbation theory gives

\[
\lambda_{ij}=s_0^\dagger M^{(ij)}s_0
+2\,{\rm Re}\sum_{n\ne0}
\frac{(s_0^\dagger M^{(i)}s_n)(s_n^\dagger M^{(j)}s_0)}{\lambda_0-\lambda_n}.
\]

The main part is the one with two first derivatives. The four amplitudes in \(s_0\) are nearly equal (0.51 and 0.49 in size), so set each to \(1/\sqrt{N_{\rm Ga}}\). Then the component of \(s_0^\dagger T^{(i)}\) on orbital \(l\) of an oxygen is

\[
\frac{i}{\sqrt{N_{\rm Ga}}}\sum_{\text{bonds of }O}V d_i u_l
=\frac{i}{\sqrt{N_{\rm Ga}}}(B_O)_{il},
\qquad
B_O=\sum_{\text{bonds of }O}V d\,\mathbf u\mathbf u^{T},
\]

because \(d_i=d\,u_i\). Multiplying by the conjugate for direction \(j\) turns \(i(-i)\) into 1, and the sum over \(l\) gives \((B_O^2)_{ij}\). The second product, with \(i\) and \(j\) exchanged, gives the same, so

\[
\lambda_{ij}\simeq\frac{2}{N_{\rm Ga}}\sum_O(B_O^2)_{ij}.
\]

The meaning is direct. At \(\Gamma\) all Ga s amplitudes have the same sign, and their effects on an oxygen p orbital largely cancel between opposite sides. A small \(\mathbf k\) gives the two sides different phases and spoils the cancellation. The antibonding admixture of O p then grows, and the energy rises as \(k^2\). The tensor \(B_O\) measures how strongly an oxygen responds to a phase gradient in each direction.

Apart from the slight inequality of the amplitudes, two corrections remain. Terms with \(T^{(ij)}\) involve the vector \(\sum V\mathbf u\) around an oxygen, which would vanish if the site had inversion symmetry. The terms in the sum over \(n\) describe a readjustment of the Ga amplitudes; their diagonal elements cannot be positive, since \(\lambda_0<\lambda_n\), so they make the electron heavier. Along \(b\) this readjustment vanishes: the galliums lie on mirror planes perpendicular to \(b\), so \(M\) is even in \(k_y\) and \(M^{(y)}=0\).

**A symmetric limit**

In a rocksalt arrangement with one s orbital and three p orbitals per cell, each oxygen has six neighbours along \(\pm x,\pm y,\pm z\). Opposite bonds add as \(e^{ik_ld}-e^{-ik_ld}=2i\sin k_ld\), so

\[
\lambda=4V^2\sum_l\sin^2k_ld,\qquad
\lambda_{ij}(\Gamma)=8V^2d^2\,\delta_{ij}.
\]

The bond-tensor formula gives the same: \(B=2Vd\,I\), where \(I\) is the unit matrix, and \(2B^2=8V^2d^2I\). Here \(\lambda_0=0\), the edge is pure s, \(\Delta=E_g\), and the mass is exactly isotropic. Two of the three p bands are flat. The example also exposes a limit of the hopping scheme: \(\lambda\) vanishes again at \(k_x=\pi/d\), so the model has equally low minima there. Direct hopping between the s orbitals, with the sign that favours equal phases, can raise them above \(\Gamma\).

**How a monoclinic lattice comes close to isotropy**

For beta-Ga2O3 I use a rounded geometry: \(a=1.220\), \(b=0.304\), \(c=0.580\) nm and a monoclinic angle of 103.8°. The Ga-O bonds run from 0.184 to 0.208 nm. The eigenvalues of the bond tensors, in eV nm, are

- O1: 0.075, 0.687, 0.945
- O2: 0.559, 0.626, 0.980
- O3: 0.003, 0.806, 0.927

O1 and O3 each have one direction with almost no response. Their three gallium neighbours lie nearly in a plane with the oxygen, and a phase gradient along the normal gives the neighbours almost no phase difference. Taken alone, either site would give an extremely anisotropic mass. But the two normals stand at 76° to each other. The first points nearly along \(x\), the second nearly along \(z\), so each site supplies what the other lacks.

The diagonal elements of \(B_O^2\), in eV² nm², add up as follows:

\[
\begin{aligned}
xx:&\quad 0.006+0.635+0.820=1.461,\\
yy:&\quad 0.471+0.313+0.650=1.434,\\
zz:&\quad 0.892+0.717+0.039=1.648.
\end{aligned}
\]

With the small \(xz\) element included, the largest eigenvalue of the sum exceeds the smallest by a factor of 1.17. If O3 is left out of the sum, the factor is 2.9.

Complementary planes are not the whole reason. Suppose all bonds had equal \(Vd\) and the angles were ideal. A planar site then has \(B=\tfrac32Vd\) in its plane and zero along its normal, and a tetrahedral site has \(B=\tfrac43Vd\,I\). With normals along \(x\) and \(z\), the sum of squares in units of \(V^2d^2\) is

\[
xx=zz=\tfrac94+\tfrac{16}{9}\approx4.03,\qquad
yy=\tfrac92+\tfrac{16}{9}\approx6.28,
\]

a ratio of 1.56, because both planes contain \(y\). The real bond angles weaken the response along \(y\), relative to the other two directions, so much that the excess disappears: \(yy\) is the smallest of the three sums above. It is already the smallest if the real angles are kept and all bonds are given equal \(Vd\), so the unequal lengths matter little here. The near-isotropy thus rests on complementary coordination and on the actual distortions; it is not protected by symmetry and could change under a strong deformation of the cell.

**The electron mass in numbers**

Choose \(E_g=4.8\) eV. With \(\lambda_0=2.402\) eV²,

\[
\Delta=4.8-\frac{2.402}{4.8}=4.30\ {\rm eV},\qquad
2E_g-\Delta=5.30\ {\rm eV}.
\]

The O p weight of the edge state follows from \(p=T^\dagger s/E\): it is \(\lambda_0/(E_g^2+\lambda_0)=2.40/25.44\), or 9%. Each oxygen kind occurs twice in the cell, so \((2/N_{\rm Ga})\sum_O B_O^2\) equals the sum written above. With \(\hbar^2/m_e=0.0762\) eV nm², the leading mass along \(a\) is

\[
\frac{m_a}{m_e}=\frac{0.0762\times5.30}{1.461}=0.276 .
\]

The leading masses along \(b\) and \(c^*\) are 0.282 and 0.245 \(m_e\). The full second-order formula gives 0.310, 0.316 and 0.256 \(m_e\), and numerical differentiation of the diagonalized Hamiltonian agrees with it to three digits. The corrections therefore add about 12% along \(a\) and \(b\) and 4% along \(c^*\), relative to the leading values. The principal masses are 0.24, 0.32 and 0.33 \(m_e\), a ratio of 1.35. The electron is light in every direction, though the corrections have doubled the modest anisotropy of the leading term.

**What gives the valence bands a width**

Oxygen orbitals also overlap each other. In the small def2-SVP basis, Hartree-Fock orbitals of spherical Ga⁺ and O⁻ ions give a Ga 4s-O 2p overlap of 0.225 at 0.195 nm. The O 2p-O 2p overlaps at 0.28 nm are 0.052 for orbitals pointing at each other and 0.007 for parallel ones. If hopping is taken proportional to overlap, the O-O value is

\[
2.85\ {\rm eV}\times\frac{0.052}{0.225}\approx0.66\ {\rm eV}.
\]

This basis is too compact for a negative ion. In the larger def2-TZVPD basis, which has diffuse functions, the three overlaps are 0.31, 0.11 and 0.05, and the O-O value rises to about 1.0 eV. Still larger bases change it by less than 0.05 eV, so about 1.0 eV is the converged value for the free ion. An ion in the crystal is not a free ion, and neither number is exact for it; the smaller one is used below as a trial value. The larger one changes the widths of the top valence band given here by less than 0.1 eV and narrows the lowest conduction band by about 0.5 eV.

O-O hopping acts inside the non-bonding set and lifts its degeneracy. On an 8 by 8 by 8 mesh, with the gap at \(\Gamma\) held at 4.8 eV, and with O-O pairs closer than 0.36 nm included, the top valence band becomes 0.60 eV wide, against 3.6 eV for the lowest conduction band. The last digit of the widths in this section is not converged. A finer search of the zone raises them by up to about 0.06 eV with the smaller overlaps and about 0.1 eV with the larger ones, and extending the O-O range to 0.45 nm changes the top valence width by \(+0.04\) eV and about \(-0.1\) eV respectively.

Ga 4p orbitals, placed 6 eV above Ga 4s, are a different case. There are now 16 gallium orbitals against 18 oxygen ones, so at least \(18-16=2\) flat bands survive. They are still the valence top. Every state built from oxygen orbitals alone has an energy expectation value of zero. If 17 or more of the 34 levels were positive, the space spanned by their states would share a state with the 18-dimensional oxygen space, because \(17+18>34\). That state would have a positive expectation value, a contradiction, so at least 18 levels are not positive. Every state built from the 16 gallium orbitals alone has a positive expectation value, and the same argument gives at least 16 positive levels. These numbers exhaust the 34 levels. The computed width is indeed zero. With O-O hopping and Ga 4p together the width is 0.86 eV, against 3.4 eV for the conduction band.

The upper valence band of the extended model is thus narrow, not flat. Its width is not a hole mass, which would need the curvature at the true maximum. Part of the narrowness of any single band also comes from having many bands in a large cell. With O-O hopping and no Ga 4p, the 14 upper valence bands together span 3.6 eV, or 6.0 to 6.4 eV with the larger overlaps, depending on mesh and O-O range; in the latter case the valence maximum also lies about 0.1 eV above its value at \(\Gamma\). A narrow top band therefore does not mean that O-O hopping is negligible.

**Where the s-p picture of the mass is fragile**

Two omissions are tested first, O 2s and direct Ga-Ga hopping; at the strengths chosen below, O 2s has the larger effect on the mass. At \(\Gamma\) the equal Ga s amplitudes add in phase on this spherical orbital, and the deep O 2s level pushes the conduction edge up. Away from \(\Gamma\) the phases differ and the push weakens, which makes the band less steep. Direct Ga-Ga hopping \(t<0\) works the other way: for equal Ga amplitudes its energy is \(t\sum\cos\mathbf k\cdot\mathbf R\), summed over the vectors \(\mathbf R\) from one gallium to its gallium neighbours and averaged over the four galliums. This energy is lowest at \(\Gamma\) and adds positive curvature.

With O 2s at \(-15\) eV and Harrison's s-s hopping, with \(t=-0.3\) eV for Ga-Ga pairs closer than 0.36 nm, and with the gap refitted to 4.8 eV each time, the principal masses in \(m_e\) are

- s-p model: 0.24, 0.32, 0.33
- with O 2s: 0.56, 1.01, 1.77
- with Ga-Ga hopping: 0.18, 0.23, 0.23
- with both: 0.34, 0.52, 0.58

O 2s at this strength destroys both the light mass and its near-isotropy, and the trial Ga-Ga hopping restores them in part. With O 2s alone, a gap of 4.8 eV requires a Ga 4s level 1.8 eV below O 2p, contrary to the assumption \(\Delta>0\), so that case is a severe test and not a realistic description. The inverse masses show why the ratio is so sensitive. The difference between the largest and smallest inverse mass stays between 1.07 and 1.22 \(m_e^{-1}\) in all four cases, while their mean is 3.4, 1.1, 4.7 and 2.2 \(m_e^{-1}\). A similar absolute difference is a small fraction of a large inverse mass and a large fraction of a small one. In these variants, a light electron is also a more nearly isotropic one.

Ga 4p orbitals do not follow this pattern. Added alone to the s-p model, 6 eV above Ga 4s and with Harrison's hopping, they raise the principal masses to between 0.40 and 0.48 \(m_e\), yet lower their ratio to 1.20. O-O hopping, added alone with the gap refitted, changes the principal masses by less than 0.01 \(m_e\) if the smaller overlaps are used. With the larger overlaps it raises them to between 0.32 and 0.48 \(m_e\), with a ratio of 1.52, for O-O pairs up to 0.36 nm; extending that range to 0.45 nm gives 0.28 to 0.40 \(m_e\) and a ratio of 1.42. The mass therefore also depends on how the oxygen orbitals are described.

The s-p hopping therefore has to be read as an effective parameter. It shows how the bonds can give a light mass in all directions, but the value near 0.3 \(m_e\) does not prove that the s-s terms are small. Orbital non-orthogonality, also left out, could change their balance.

**The real material and its use in devices**

Real beta-Ga2O3 has a gap of roughly 4.8 eV and an electron mass of roughly 0.28 \(m_e\), with little anisotropy; its upper valence bands are much flatter than its conduction band. The model's average mass, the geometric mean 0.29 \(m_e\), is close to this, and its ratio of 1.35 probably overstates the anisotropy. An electron density of \(10^{19}\) cm⁻³ at 300 K is 2.5 times the effective density of states, \(4.0\times10^{18}\) cm⁻³, so the electrons are moderately degenerate. Their zero-temperature Fermi energy is about 0.058 eV, or 2.2 times the thermal energy \(k_BT\) at 300 K, and at the Fermi wavevector the band lies 1.3% below the parabola, averaged over the three axes. Non-parabolicity is thus minor here. The rigid lattice is the more serious assumption: with rough dielectric constants 3.6 and 10.5 and one phonon of 0.05 eV, the Fröhlich coupling is \((1/3.6-1/10.5)\sqrt{13.6\times0.29/0.05}\approx1.6\), where 13.6 eV is the Rydberg energy. The weak-coupling mass factor \(1+1.6/6\approx1.27\) would raise 0.29 to about 0.37 \(m_e\). The coupling is not small, however, and Feynman's variational method gives a larger factor, about 1.36, or 0.40 \(m_e\). These are estimates for a lightly doped layer, since free carriers screen the coupling at high density. For holes, a narrow band leaves little kinetic energy to oppose trapping by a lattice distortion, but whether trapping occurs depends on the distortion energy, which this model does not contain.

The numerical output lists the remaining intermediate values.

## Calculated quantities

```
Cell a, b, c (nm): 1.220 0.304 0.580; beta (deg): 103.8
Ga neighbours/O neighbours Ga1 Ga2 O1 O2 O3: [4, 6, 3, 4, 3]
Ga-O bond range (nm): 0.1835 to 0.2075
hbar^2/m_e (eV nm^2): 0.07620
V_sp at 0.195 nm (eV): 2.846
Ga4s-O2p sigma overlap at 0.195 nm: 0.2247
O2p-O2p sigma, pi overlap at 0.28 nm: 0.0523 0.0073
O-O sigma, pi hopping at 0.28 nm (eV): 0.663 -0.093
Chosen gap (eV): 4.80; fitted split (eV): 4.2996
lambda at Gamma (eV^2): [ 2.402 31.672 45.726 66.586]
Lowest Ga-s amplitudes: [0.5106 0.5106 0.4892 0.4892]
O1 B eigenvalues (eV nm): [0.0751 0.6866 0.9446]
O1 B^2 xx yy zz xz (eV^2 nm^2): [0.0063 0.4714 0.8915 0.0243]
O2 B eigenvalues (eV nm): [0.5592 0.6263 0.9796]
O2 B^2 xx yy zz xz (eV^2 nm^2): [ 0.6346  0.3128  0.7172 -0.2806]
O3 B eigenvalues (eV nm): [0.0033 0.8063 0.9271]
O3 B^2 xx yy zz xz (eV^2 nm^2): [0.8204 0.6501 0.0391 0.1791]
Sum B^2 xx yy zz xz (eV^2 nm^2), one of each O: [ 1.4613  1.4343  1.6478 -0.0773]
Angle between O1 and O3 plane normals (deg): 76.1
Sum B^2 max/min: 1.169; without O3: 2.897
Leading-formula masses a b c* (m_e): [0.2764 0.2816 0.2451]
Full-formula masses a b c* (m_e): [0.3096 0.3159 0.2559]
Diagonalized masses a b c* (m_e): [0.3097 0.3159 0.256 ]
Principal masses (m_e): [0.2436 0.3159 0.33  ] ratio 1.354
Exactly flat valence bands: 14 of 18
Top valence, lowest conduction width core (eV): 0.000 4.414
Top valence, lowest conduction width with O-O (eV): 0.596 3.622
Top valence, lowest conduction width with Ga 4p (eV): 0.000 3.952
Top valence, lowest conduction width with both (eV): 0.861 3.363
Trial O 2s level (eV): -15.0; Ga 4p above 4s (eV): 6.0; Ga-Ga hop (eV): -0.3
Principal masses with O 2s (m_e): [1.767  1.0094 0.5608]
Principal masses with Ga-Ga (m_e): [0.2317 0.2279 0.1834]
Principal masses with O 2s + Ga-Ga (m_e): [0.5752 0.5215 0.3437]
Density-of-states mass (m_e): 0.2940
Density (cm^-3): 1.0e+19; N_c at 300 K (cm^-3): 3.999e+18
Zero-temperature Fermi energy (eV): 0.0576; kT at 300 K (eV): 0.0259
Fermi wavevector (nm^-1): 0.6665; energy below parabola (%): 1.33
Rough eps_inf, eps_0: 3.6 10.5; phonon (eV): 0.05
Froehlich coupling: 1.633; weak-coupling mass factor: 1.272
```
